Linear Rise of a Quantum Well's Ground Level under Slight Interdiffusion

1. One exchange of atoms at one interface

Take a single interface at x = a, with well material on the left (potential energy 0) and barrier material on the right (potential energy V₀). Divide the crystal into planes of thickness d. Let a small fraction p of the atoms in the last well plane change places with atoms in the first barrier plane. If the band edge is linear in composition, the potential rises by pV₀ in the plane just inside and falls by pV₀ in the plane just outside.

Let ρ(x) = |ψ(x)|² be the electron's probability density. First-order perturbation theory says that the level moves by the average of the potential change:

ΔE = pV₀ [∫ρ dx over (a−d, a) − ∫ρ dx over (a, a+d)].

Across two thin planes, ρ(x) ≈ ρ(a) + ρ′(a)(x−a). The first integral is then ρ(a)d − ρ′(a)d²/2 and the second is ρ(a)d + ρ′(a)d²/2, so

ΔE = −V₀ρ′(a) p d².

The ground-state density falls on going into the barrier, so ρ′(a) < 0 and the level rises. The mean potential has not changed, but the electron is denser where the potential went up than where it went down.

An atom that hops one plane left or right, each with small probability p, has mean square displacement 2pd². Diffusion in one dimension gives 2Dt. Hence pd² = Dt, the plane spacing drops out as long as ρ is nearly linear across a plane, and

ΔE = −V₀ρ′(a) Dt per interface.

The sections below derive this result for a continuous profile, evaluate ρ′(a), and find how small Dt must be.

2. Model and statement

The well has width L = 2a, depth V₀ and centre x = 0. Energies are measured from the original well bottom. The algebra uses atomic units, with m the effective mass in electron masses. The assumptions are: the same m in well and barrier, constant D, a band edge linear in composition, thick barriers, flat bands and no strain. Write τ = Dt. The result is

ΔE = [4Eκ²/(1+κa)] τ + O(τ^{3/2}),  κ = √(2m(V₀−E)),   (1)

where E is the ground level of the sharp well. The coefficient is positive for any finite V₀ and a.

3. The blurred potential

The barrier fraction c(x,t) obeys ∂c/∂t = D ∂²c/∂x². A unit amount of material released at y spreads as

G(u,t) = exp(−u²/4Dt)/√(4πDt),  u = x−y.

This solves the equation, because ∂G/∂t and D ∂²G/∂u² both equal G[u²/(4Dt²) − 1/(2t)]. Integrating G over the original well, −a < y < a, gives the fraction of well material. With w = 2√τ,

V(x,t) = V₀ {1 − ½[erf((x+a)/w) − erf((x−a)/w)]}.

The perturbation is W(x) = V(x,t) − V(x,0). For √τ ≪ a the two interfaces do not overlap, apart from exponentially small terms. Near the right one put s = x−a and replace the first error function by 1, so that V = ½V₀[1+erf(s/w)]. Subtracting the original step leaves

W = +½V₀ erfc(|s|/w) for s < 0,
W = −½V₀ erfc(s/w) for s > 0.   (2)

W is odd in s and has zero area. Its height is ½V₀ however short the time; what is small is its width.

4. The sharp-well state

Inside the well ψ = A cos kx, with k² = 2mE. For x > a, ψ = A cos(ka) e^{−κ(x−a)}, with κ² = 2m(V₀−E). Because m is the same on both sides, ψ and ψ′ are both continuous, and their ratio at x = a gives

k tan ka = κ.   (3)

From (3), and from k²+κ² = 2mV₀,

cos²ka = 1/(1+tan²ka) = k²/(k²+κ²) = E/V₀.

Normalization over both halves requires

1 = A²[a + sin(ka)cos(ka)/k + cos²(ka)/κ].

By (3), sin(ka)cos(ka)/k = cos²(ka) κ/k². The last two terms therefore add to cos²(ka)(κ²+k²)/(k²κ) = 1/κ. So A² = 1/(a+1/κ), and

ψ(a)² = (E/V₀)/(a+1/κ).   (4)

The slope of the density at the interface is

ρ′(a) = 2ψ(a)ψ′(a) = −2κψ(a)².   (5)

5. First order

At one interface, folding the two halves of (2) together gives

E₁ = ½V₀ ∫₀^∞ erfc(s/w)[ρ(a−s) − ρ(a+s)] ds.   (6)

The density and its slope are continuous, but ρ″ is not, since ψ″ follows the jump of the potential. With ρ″₋ inside and ρ″₊ outside,

ρ(a−s) − ρ(a+s) = −2ρ′(a)s + ½(ρ″₋−ρ″₊)s² + O(s³).

The moments follow from one integration by parts, in which the boundary term vanishes:

∫₀^∞ sⁿ erfc(s/w) ds = [2/((n+1)√π w)] ∫₀^∞ s^{n+1} e^{−s²/w²} ds.

For n = 1 the integral on the right is √π w³/4, and the moment is w²/4 = τ. For n = 2 it is w⁴/2, and the moment is w³/(3√π) = 8τ^{3/2}/(3√π).

The linear part of (6) is thus −V₀ρ′(a)τ, as in section 1. By symmetry the left interface gives the same. With (5) and (4),

ΔE = 4κV₀ψ(a)²τ = 4κEτ/(a+1/κ) = 4Eκ²τ/(1+κa),

which is the linear term of (1).

The next part needs the jump in ρ″ = 2ψ′² + 2ψψ″. Inside, ψ″ = −k²ψ; outside, ψ″ = κ²ψ. Hence

ρ″₋ − ρ″₊ = −2(k²+κ²)ψ(a)² = −4mV₀ψ(a)².

Inserting this in (6), with the second moment and a factor 2 for the two interfaces, gives

first-order remainder = −[16/(3√π)] mV₀²ψ(a)²τ^{3/2}.   (7)

6. Why second order leaves the linear term alone

First order in W is not the same as first order in t. Since W is tall and narrow, it couples the ground state to many high levels, and the second-order energy must be estimated before the linear law can be trusted.

Let χ be the first-order change of the wave function. It obeys (H₀−E)χ = −(W−E₁)ψ, with E₁ here the total first-order energy, and the second-order energy is E₂ = ∫ψWχ dx. Within a distance of order w from the interface, the kinetic term dominates the left side and W dominates the right:

χ″ = 2mψ(a)W, so χ′ = 2mψ(a)Φ, with Φ(s) = ∫ W ds′ from −∞ to s.

Because W has zero area, Φ vanishes on both sides, and χ′ stays local. Integrating by parts,

E₂ = ψ(a)∫Wχ ds = −ψ(a)∫Φχ′ ds = −2mψ(a)²∫Φ² ds per interface.

Φ is of size V₀w over a width w, so E₂ scales as w³, that is, as τ^{3/2}. The linear term is untouched.

The coefficient takes one more integral. From (2), Φ = ½V₀wF(|s|/w), where

F(u) = ∫ᵤ^∞ erfc(v) dv = e^{−u²}/√π − u erfc u.

Let I = ∫₀^∞ F² du. Since F′ = −erfc u, integration by parts gives

I = 2∫₀^∞ uF erfc u du = (2/√π)P − 2Q,
P = ∫₀^∞ u e^{−u²} erfc u du,  Q = ∫₀^∞ u² erfc²u du.

In P, integrate u e^{−u²} and differentiate erfc u:

P = ½ − (1/√π)∫₀^∞ e^{−2u²} du = ½ − 1/(2√2).

In Q, integrate u² first, which gives Q = [4/(3√π)]R with R = ∫₀^∞ u³e^{−u²} erfc u du. An antiderivative of u³e^{−u²} is −½(u²+1)e^{−u²}, so

R = ½ − (1/√π)∫₀^∞ (u²+1)e^{−2u²} du = ½ − 5/(8√2).

Collecting terms,

I = (1/√π)[1 − 1/√2 − 4/3 + 5/(3√2)] = (√2−1)/(3√π).

Then ∫Φ² ds = 2·¼V₀²w³I = 4(√2−1)V₀²τ^{3/2}/(3√π). Two interfaces give

E₂ = −[16(√2−1)/(3√π)] mV₀²ψ(a)²τ^{3/2}.   (8)

The smooth part of χ, spread over the whole well, has amplitude of order τ and overlaps with W to order τ, so it contributes at order τ². In third order the local part scales as V₀χ²w, with χ of order mV₀w²ψ(a), hence as w⁵. By these scaling estimates, (7) and (8) complete the τ^{3/2} term:

−[16√2/(3√π)] mV₀²ψ(a)²τ^{3/2}.   (9)

7. How slight is slight

Dividing (9) by the linear term and using 2mV₀ = k²+κ² gives a form free of units:

ΔE = [4Eκ²τ/(1+κa)](1−r) + O(τ²),
r = [2√2/(3√π)] (k²+κ²)√τ/κ.   (10)

The linear law needs r ≪ 1, that is, √τ well below κ/(mV₀), and also √τ ≪ a. The correction is negative, so at leading order the linear law overestimates the rise. The correction falls off slowly: dividing the anneal time by four halves r.

In a deep well, κa ≫ 1, equation (3) gives ka → π/2 and E → π²/(8ma²). The coefficient tends to 4Eκ/a and grows as √V₀, while the allowed diffusion length κ/(mV₀) → 2/κ shrinks as 1/√V₀. A well with infinite walls therefore has no linear regime, and finite depth is essential to the statement.

In a weak well, κa ≪ 1, equation (3) gives κ ≈ k²a ≈ 2mV₀a and E ≈ V₀. The coefficient becomes 4V₀κ² = 16m²V₀³a². The binding energy κ²/(2m) ≈ 2mV₀²a² is itself small, but the ratio of shift to binding energy, 8mV₀τ, vanishes with τ as it should. Here κ/(mV₀) → 2a, so both conditions reduce to √τ ≪ a.

8. When D depends on composition or time

If D varies with time alone, τ = ∫D dt replaces Dt, because the diffusion equation depends on time through that integral.

If D depends on composition, the profile is no longer odd about the interface. Material is still conserved, so the area of W stays zero. With c₀ the original step, let M = ∫s(c−c₀) ds. The diffusion equation and one integration by parts give

dM/dt = ∫s ∂/∂s[D(c)∂c/∂s] ds = −∫D(c)(∂c/∂s) ds = −∫₀¹ D(c) dc = −D̄.

So M = −D̄t, and the leading first-order energy per interface is V₀ρ′(a)M = −V₀ρ′(a)D̄t. The profile still widens as √t, so the corrections still start at t^{3/2}. The linear law survives, with D replaced by its average over the composition step.

9. Worked example

Take L = 8.4 nm, V₀ = 0.25 eV and m = 0.067, with D = 1.0×10⁻¹⁷ cm²/s for 250 s. Since 1 cm² = 10¹⁴ nm²,

τ = 1.0×10⁻³ nm²/s × 250 s = 0.25 nm²,  √τ = 0.50 nm.

Equation (3) gives E = 0.04237 eV, k = 0.2730 nm⁻¹, κ = 0.6043 nm⁻¹ and κa = 2.538. Then

4Eκ²/(1+κa) = 4 × 0.04237 × 0.6043²/3.538 = 0.0175 eV/nm²,

or 1.75×10⁻⁴ eV/Å². The linear shift is 0.0175 × 0.25 = 0.0044 eV.

A finite-difference solution of the Schrödinger equation in the blurred well gives 0.00377 eV, so the linear law is 16% high relative to it. This is the order of error that r = 0.19 warns of. The full first-order integral, without expansion in τ, gives 0.00397 eV; the remaining 0.0002 eV comes from second and higher orders in W. Including r in (10) gives 0.00353 eV, about 7% low.

At τ = 0.01 nm² the linear law is 4% high. At τ = 1 nm² it is 26% high and the two-term formula is 23% low, so the second term no longer helps much. To keep r below 0.1 in this well, √τ must stay below about 0.26 nm, roughly one atomic plane.

To infer τ from a known shift, solve (10) for τ instead of using the linear term alone. Here the linear term would turn 0.00377 eV into 0.00377/0.0175 = 0.215 nm², which is 14% below the true 0.25 nm². Equation (10) has two positive roots here, and the smaller one is meant: it gives 0.27 nm², which is 8% high. The larger root lies far outside the range where r is small.

The coefficients were tested numerically. Dividing computed shifts at τ = 0.0025 and 0.01 nm² by τ and extrapolating linearly in √τ to zero gives 0.01748 eV/nm², against 0.01749 from the formula. Over this well and two others with the same mass (0.10 eV deep with a = 3.0 nm, and 0.40 eV with a = 2.0 nm), the largest deviation was 0.12%. For the τ^{3/2} term, quadrature of the first-order energy gives −0.004786 eV/nm³ against −0.004787 from (7). The computed levels give −0.00672 against −0.00677 from (9), which supports the second-order part.

10. Beside a real well

The parameters are rough typical values for a GaAs well between AlGaAs barriers with about 30% aluminium. The diffusivity is a round choice, not a material constant: in practice it depends strongly on temperature, doping and point defects. With the inputs chosen below, composition-dependent D moves the number most, but the ranking depends on those inputs. If D in the barrier is half that in the well, with the well value and the anneal time held fixed, the computed shift falls from 0.00377 to 0.00300 eV, or by 20%. The computed linear coefficient is then 0.01310 eV/nm², in agreement with 0.75 × 0.01749 = 0.01312 from section 8.

Other departures were sized at the same τ. A barrier mass of 0.09, with the mass linear in composition, lowers the sharp level from 0.0424 to 0.0394 eV, but changes the shift at this τ by only 1%, to 0.00381 eV. That is partly a cancellation: the linear coefficient rises by 6%, to 0.0185 eV/nm², and a larger negative τ^{3/2} term offsets most of it; at τ = 0.01 nm² the shift is 4% above the equal-mass value. If 1/m were linear in composition instead, a term in √τ would appear, and the shift in the example would be 0.00406 eV, 8% above the equal-mass value. Nonparabolicity, treated crudely as a uniform rise of the mass to 0.0687, leaves the shift at 0.00377 eV; if the mass instead follows the level as it rises, as 0.067(1+0.6E) with E in eV, the shift is 0.00371 eV. With E measured from the local band edge, as 0.067[1+0.6(E−V(x))], it is 0.00367 eV, and with the barrier mass 0.09 included as well it is 0.00359 eV, so these departures do not simply add. Hopping between discrete planes d = 0.28 nm apart also leaves it at 0.00377 eV. When √τ is well below d, however, the planes matter slightly: keeping the ρ″ terms in section 1 multiplies the linear coefficient by 1 − mV₀d/(3κ), here about 0.97. Strain and built-in fields were not sized.

A band edge nonlinear in composition is more serious, because it gives W a net area. If the edge follows V₀[c + bc(1−c)], the integral of c(1−c) across one blurred interface is √(2τ/π), and the two interfaces add a leading term 2bV₀ψ(a)²√(2τ/π) to the shift. In the continuous profile this term exceeds the linear one at short enough times. For the illustrative value b = 0.1 it is about 0.0006 eV in the example. The term has the sign of b: for b = −0.1 it lowers the shift by about the same amount. The continuous formula would then make the level fall for √τ below about 0.07 nm, but that is far below the plane spacing, where the formula does not apply. With discrete planes the bowing term is itself linear in τ at such short times and smaller than the main term, so the level still rises. The linear law therefore holds for a real well only where this term is negligible.

An optical measurement also sees the hole level. With rough hole values (mass 0.40, depth 0.12 eV) that level moves by 0.00156 eV, away from the electron level on the energy scale. The transition energy then rises by 0.00377 + 0.00156 = 0.0053 eV, leaving aside any change in the electron–hole attraction. At 300 K the thermal energy is 0.026 eV, about seven times the electron shift, so the shift must be read as the displacement of a line that may be much broader than the shift itself. The second electron level lies at 0.159 eV, with a Boltzmann factor of about 0.01 relative to the ground level, so the ground level governs a lightly filled well.

For neighbouring wells, the formula also requires barriers much thicker than both √τ and the penetration depth 1/κ, here 1.7 nm. The numerical output below lists the main values.

Values computed for the example and the checks

```
Well width L = 8.4 nm, half-width a = 4.2 nm
Well depth V0 = 0.25 eV
Effective mass m = 0.067 electron masses
Diffusivity D = 1.0e-17 cm2/s
Anneal time t = 250 s
Dt = 0.250 nm^2, sqrt(Dt) = 0.500 nm
Sharp-well ground level E = 0.04237 eV
Same level by finite differences = 0.04237 eV
Wave number k = 0.2730 1/nm
Decay constant kappa = 0.6043 1/nm
Penetration depth 1/kappa = 1.655 nm
kappa*a = 2.5379 (no unit)
Edge density psi(a)^2 = 0.02895 1/nm
Linear coefficient, formula = 0.01749 eV/nm^2
Linear coefficient, formula = 1.7492e-04 eV/angstrom^2
Linear coefficient, numerical limit = 0.01748 eV/nm^2
Worst deviation over three wells = 0.12 percent
3/2 coefficient, first-order part = -0.004787 eV/nm^3
  same by quadrature = -0.004786 eV/nm^3
3/2 coefficient, first plus second order = -0.006770 eV/nm^3
  same from numerical levels = -0.006723 eV/nm^3
Largest profile error against simulation = 4.6e-06
Example: linear shift = 0.00437 eV
Example: full first-order integral = 0.00397 eV
Example: numerical shift = 0.00377 eV
Example: 3/2 term / linear term = 0.194 in size
Table: Dt (nm^2), then shifts (eV): linear, with 3/2 term, numerical
  0.01  0.000175  0.000168  0.000169
  0.04  0.000700  0.000646  0.000653
  0.25  0.004373  0.003527  0.003774
  1.00  0.017492  0.010722  0.013933
Neglected effects (rough inputs), shifts at the example's Dt:
Barrier mass 0.09: sharp level = 0.03943 eV
Barrier mass 0.09: shift = 0.00381 eV
Nonparabolicity 0.6 1/eV: mass = 0.0687
Nonparabolicity: shift = 0.00377 eV
Atomic planes 0.28 nm apart: shift = 0.00377 eV
D in barrier / D in well = 0.50, mean = 0.75
  linear coefficient, numerical limit = 0.01310 eV/nm^2
  mean D ratio times formula = 0.01312 eV/nm^2
  shift = 0.00300 eV
Hole inputs: mass 0.40, depth 0.12 eV
Hole level shift = 0.00156 eV
Thermal energy at 300 K = 0.02585 eV
Second level of sharp well = 0.15878 eV
Boltzmann factor, second level at 300 K = 0.0111
```
